# Dipole limit and corrections in inelastic X-ray and electron scattering: test program

```python
# Result under test (Hartree atomic units). With q = q n, |n| = 1,
#   S(q,w) = sum_f |<f|exp(i q.r)|i>|^2 delta(E_f-E_i-w) = q^2 S_dip(n,w) - q^3 Im(D*Q) + q^4 c4 + ...
#   D,Q,O = <f|(n.r)^(1,2,3)|i>, S_dip = sum_f |D|^2 delta(...), c4 = Q^2/4 - D O/3 for real states,
#   S_dip = sigma(eps=n)/(4 pi^2 alpha w), sigma = photoabsorption cross section.
# Exact S comes from quadrature or Fourier integrals; expansions come from multipole moments.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.special import spherical_jn, loggamma, gammaln
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, tdscf
from pyscf.gto.ft_ao import ft_aopair
scf.hf.MUTE_CHKFILE = True
alpha = sc.fine_structure
eV = sc.physical_constants['Hartree energy in eV'][0]
a0 = sc.physical_constants['Bohr radius'][0]
pi, s2 = np.pi, np.sqrt(2.0)
def gl(n, a, b):
    x, w = leggauss(n); return 0.5*(b-a)*x+0.5*(a+b), 0.5*(b-a)*w
def rich(g, q):  # removes the q^2 term of g(q)
    return (4*g(q/2)-g(q))/3

# ---- hydrogen 1s->2p, 2s by direct quadrature in (r, cos theta)
r, wr = gl(300, 0, 50); mu, wm = leggauss(40)
R, MU = np.meshgrid(r, mu, indexing='ij'); W = 2*pi*np.outer(wr*r**2, wm)
p1 = np.exp(-R)/np.sqrt(pi); nrm = np.exp(-R/2)/(4*np.sqrt(2*pi))
M2p = lambda q: np.sum(W*R*MU*nrm*np.exp(1j*q*R*MU)*p1)
M2s = lambda q: np.sum(W*(2-R)*nrm*np.exp(1j*q*R*MU)*p1)
for q in (0.1, 0.7, 1.5):
    assert abs(M2p(q)-6j*s2*q/(q*q+2.25)**3) < 1e-10
    assert abs(M2s(q)-4*s2*q*q/(q*q+2.25)**3) < 1e-10
D2p = np.sum(W*R*MU*nrm*R*MU*p1)
q10 = brentq(lambda q: abs(M2p(q))**2/(q*D2p)**2-0.9, 0.05, 1)
print(f"H <2p|z|1s> = {D2p:.5f} bohr; 2p line 10% below dipole at q = {q10:.4f} 1/bohr")
Z, Zp = 6.0, 5.0   # non-orthogonal pair: S does not vanish as q -> 0
rs, ws = gl(200, 0, 6)
pair = 2*Z**1.5*np.exp(-Z*rs)*Zp**1.5/s2*(1-Zp*rs/2)*np.exp(-Zp*rs/2)*rs**2
Sno = np.sum(ws*pair*spherical_jn(0, 1e-3*rs))**2
ovl = 2*s2*(Z*Zp)**1.5*(Z-Zp)/(Z+Zp/2)**4
assert abs(Sno/ovl**2-1) < 1e-5
print(f"1s(Z={Z:.0f}),2s(Z'={Zp:.0f}): overlap = {ovl:.5f}, S(q=0.001) = {Sno:.6f}")

# ---- hydrogen continuum, energy-normalized u = sqrt(2/(pi k)) F_L(-1/k, kr)
r, wr = gl(300, 0, 36); u0 = 2*r*np.exp(-r)
def coul(L, k):
    eta, rho = -1/k, k*r
    a = [1.0, eta/(L+1)]
    for n in range(2, 50): a.append((2*eta*a[-1]-a[-2])/(n*(n+2*L+1)))
    a = np.array(a); pw = np.arange(50)+L+1
    F = np.empty_like(r); s = rho <= 1
    F[s] = (a*rho[s, None]**pw).sum(1)
    sol = solve_ivp(lambda x, y: [y[1], (L*(L+1)/x**2+2*eta/x-1)*y[0]], (1.0, rho[-1]),
                    [a.sum(), (a*pw).sum()], method='DOP853', t_eval=rho[~s], rtol=1e-11, atol=1e-13)
    F[~s] = sol.y[0]
    return np.exp(L*np.log(2)-pi*eta/2+loggamma(L+1+1j*eta).real-gammaln(2*L+2))*F*np.sqrt(2/(pi*k))
def bethe(q, k):  # closed-form 1s ionization S(q,w)
    e, Q = 1+k*k, q*q
    f = 128*e*(Q+e/3)*np.exp(-2/k*np.arctan2(2*k, Q-k*k+1))/(((Q-e)**2+4*Q)**3*(1-np.exp(-2*pi/k)))
    return Q/e*2*f
for k in (0.2, 1.0, 3.0):
    w = 0.5+k*k/2; U = [coul(L, k) for L in range(15)]
    assert abs(U[1][150]-np.sqrt(2/(pi*k))*float(mp.coulombf(1, -1/k, k*r[150]))) < 1e-7
    S = lambda q: sum((2*L+1)*np.sum(wr*U[L]*spherical_jn(L, q*r)*u0)**2 for L in range(15))
    mom = lambda L, n: np.sum(wr*U[L]*r**n*u0)
    Sd = mom(1, 1)**2/3
    c4 = mom(0, 2)**2/36+mom(2, 2)**2/45-mom(1, 1)*mom(1, 3)/15
    grad = np.sum(wr*U[1]*r*(-2*np.exp(-r)))          # radial part of <f|d/dz|1s>
    sigma = 4*pi**2*alpha/w*grad**2/3                 # velocity form
    for q in (0.1, 0.5, 1.0): assert abs(S(q)/bethe(q, k)-1) < 1e-6
    assert abs(rich(lambda q: S(q)/q**2, 0.02)/(sigma/(4*pi**2*alpha*w))-1) < 1e-5
    assert abs(rich(lambda q: (S(q)-q*q*Sd)/q**4, 0.05)/c4-1) < 1e-3
    print(f"H k={k:.1f} 1/bohr: w = {w:.3f} Ha, S_dip = {Sd:.6f} bohr^2/Ha, c4/S_dip = {c4/Sd:.4f} bohr^2")
    print(f"   sigma = {sigma:.6f} bohr^2 = {sigma*a0**2*1e22:.4f} Mb, S/(q^2 S_dip) at q=0.5: {S(0.5)/(0.25*Sd):.4f}")

# ---- sum rules from finite-difference diagonalization (error O(h^2) ~ 1e-3)
h, q = 0.04, 0.5; x = h*np.arange(1, 1001); m0 = m1 = 0.0
for L in range(8):
    E, V = eigh_tridiagonal(1/h**2-1/x+L*(L+1)/(2*x*x), np.full(999, -0.5/h**2))
    if L == 0: E0, g = E[0], V[:, 0].copy()
    t = (2*L+1)*(V.T@(spherical_jn(L, q*x)*g))**2
    if L == 0: t[0] = 0
    if L == 1: d = (V.T@(x*g))**2/3; d0, d1 = d.sum(), d@(E-E0)
    m0 += t.sum(); m1 += t@(E-E0)
assert abs(m1/(q*q/2)-1) < 3e-3 and abs(2*d1-1) < 3e-3 and abs(m1/(q*q*d1)-1) < 3e-3
assert abs(m0/(1-(16/(4+q*q)**2)**2)-1) < 3e-3 and m0/(q*q*d0) < 0.9
print(f"H q={q}: int w S/q^2 = {m1/q**2:.3f}, int w S_dip = {d1:.3f} (Ha bohr^2)")
print(f"H q={q}: int S/q^2 = {m0/q**2:.3f}, int S_dip = {d0:.3f} (bohr^2)")

# ---- CO carbon K edge: RHF/aug-cc-pVTZ, singlet CIS from C 1s only; C at origin, axis z
def rhf(atom, basis):
    mol = gto.M(atom=atom, basis=basis, unit='Bohr', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
    return mol, mf
def moments(mol, n, orig=(0, 0, 0)):
    N = mol.nao
    with mol.with_common_orig(orig):
        r1 = mol.intor('int1e_r').reshape(3, N, N); r2 = mol.intor('int1e_rr').reshape(3, 3, N, N)
        r3 = mol.intor('int1e_rrr').reshape(3, 3, 3, N, N)
    return (np.einsum('a,aij->ij', n, r1), np.einsum('a,b,abij->ij', n, n, r2),
            np.einsum('a,b,c,abcij->ij', n, n, n, r3))
def amp(mol, Cf, c, qv):   # <f|exp(+i q.r)|c>; ft_aopair uses exp(-i G.r)
    return np.einsum('mf,gm->gf', Cf.conj(), ft_aopair(mol, -np.atleast_2d(np.array(qv, float)))@c)
Rco = 2.13
mol, mf = rhf(f'C 0 0 0; O 0 0 {Rco}', 'aug-cc-pvtz')
no = mol.nelectron//2; c = mf.mo_coeff[:, 1]; Cv = mf.mo_coeff[:, no:]
J, K = mf.get_jk(mol, np.outer(c, c))
wex, X = eigh(np.diag(mf.mo_energy[no:]-mf.mo_energy[1])+Cv.T@(2*K-J)@Cv)
xt = np.zeros((no, Cv.shape[1])); xt[1] = X[:, 0]
vind = tdscf.TDA(mf).gen_vind()[0]
assert abs(xt.ravel()@np.asarray(vind(xt.reshape(1, -1))).ravel()-wex[0]) < 1e-7
Cf = s2*Cv@X; r1 = mol.intor('int1e_r'); Dv = np.einsum('mf,amn,n->fa', Cf, r1, c)
assert wex[1]-wex[0] < 1e-7 and np.abs(Dv[:2, 2]).max() < 1e-7
isg = [f for f in range(len(wex)) if abs(Dv[f, 2]) > 1e-3][0]
Cpi, Csg = Cf[:, :2], Cf[:, [isg]]
Sx = lambda C, qv: (np.abs(amp(mol, C, c, qv))**2).sum(1)
Dpi2, Dsg2 = (Dv[:2, 0]**2).sum(), Dv[isg, 2]**2
rc = np.sqrt(c@mol.intor('int1e_r2')@c)
print(f"CO R = {Rco} bohr, {mol.nao} basis functions, E(RHF) = {mf.e_tot:.5f} Ha")
print(f"C 1s: orbital energy = {mf.mo_energy[1]:.4f} Ha, rms radius = {rc:.4f} bohr")
print(f"pi*: w = {wex[0]:.4f} Ha = {wex[0]*eV:.2f} eV, T_xx = {Dpi2:.6f} bohr^2")
print(f"sigma: w = {wex[isg]:.4f} Ha = {wex[isg]*eV:.2f} eV, T_zz = {Dsg2:.4e} bohr^2")
print(f"pi* pair: Tr T/3 = {2*Dpi2/3:.6f} bohr^2, oscillator strength = {2*wex[0]*2*Dpi2/3:.4f}")
nv = lambda th, ph=0.4: np.array([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)])
q = 0.02; magic = np.arccos(1/np.sqrt(3))
for th in (0.0, pi/6, magic, pi/2):
    a, b = Sx(Cpi, q*nv(th))[0]/q**2, Sx(Csg, q*nv(th))[0]/q**2
    assert abs(a-Dpi2*np.sin(th)**2) < 1e-3*Dpi2
    assert abs(rich(lambda p: Sx(Csg, p*nv(th))[0]/p**2, q)-Dsg2*np.cos(th)**2) < 1e-3*Dsg2
    print(f"q={q}, theta={np.degrees(th):5.2f} deg: S/q^2 pi* {a:.6f}, sigma {b:.4e} bohr^2")
def c4parts(C, n, orig=(0, 0, 0)):
    D, Q, O = [C.T@m@c for m in moments(mol, n, orig)]
    return (D*D).sum(), (Q*Q).sum()/4, -(D*O).sum()/3
for name, C, th in (('pi*', Cpi, pi/3), ('pi*', Cpi, pi/2), ('sigma', Csg, 0.0), ('sigma', Csg, pi/2)):
    n = nv(th); d2, cq, co = c4parts(C, n); e2, eq, eo = c4parts(C, n, (0.7, -0.3, 1.1))
    num = rich(lambda p: (Sx(C, p*n)[0]-p*p*d2)/p**4, 0.1)
    assert abs(num-cq-co) < 2e-3*(abs(cq)+abs(co))
    assert abs(d2-e2) < 1e-10 and abs(cq+co-eq-eo) < 1e-9
    print(f"{name} theta={np.degrees(th):.0f}: Q^2/4={cq:.4e}, -DO/3={co:.4e}, c4={cq+co:.4e}, exact {num:.4e} bohr^4")
n = nv(pi/3); sh = c4parts(Cpi, n, (0.7, -0.3, 1.1))
assert abs(sh[1]-c4parts(Cpi, n)[1]) > 1e-4   # the separate parts do move with the origin
print(f"pi* theta=60, origin (0.7,-0.3,1.1) bohr: Q^2/4={sh[1]:.4e}, -DO/3={sh[2]:.4e} bohr^4")
ct, wt = leggauss(16); dirs = np.array([nv(np.arccos(u)) for u in ct])
Sav = lambda C, p: 0.5*wt@Sx(C, p*dirs)
assert abs(Sav(Cpi, 0.02)/0.02**2/(2*Dpi2/3)-1) < 1e-3
assert abs(Sav(Cpi, 0.02)/Sx(Cpi, 0.02*nv(magic))[0]-1) < 1e-3

# ---- probe kinematics at the pi* energy loss
k0 = 10000/eV*alpha; k1 = k0-wex[0]*alpha
print(f"X-ray 10 keV: k0 = {k0:.4f}, k1 = {k1:.4f} 1/bohr")
def report(q):
    print(f"   q*rms = {q*rc:.3f}; pi* S/(q^2 S_dip): perp {Sx(Cpi, q*nv(pi/2))[0]/(q*q*Dpi2):.4f}, "
          f"average {Sav(Cpi, q)/(q*q*2*Dpi2/3):.4f}")
    print(f"   average S: pi* {Sav(Cpi, q):.4e}, sigma {Sav(Csg, q):.4e}, sigma dipole {q*q*Dsg2/3:.4e}")
for deg in (10, 160):
    q = np.sqrt(k0**2+k1**2-2*k0*k1*np.cos(np.radians(deg)))
    print(f" angle {deg} deg: q = {q:.4f} 1/bohr = {q/(a0*1e10):.3f} 1/Angstrom"); report(q)
k0 = np.sqrt(2*2500/eV); k1 = np.sqrt(k0**2-2*wex[0]); t = np.radians(2)
qv = np.array([-k1*np.sin(t), 0, k0-k1*np.cos(t)]); q = np.linalg.norm(qv); sin2 = (qv[0]/q)**2
print(f"electron 2.5 keV, 2 deg: k0 = {k0:.4f}, k1 = {k1:.4f}, q = {q:.4f} 1/bohr")
print(f"   q_par = {qv[2]:.4f}, q_perp = {abs(qv[0]):.4f} 1/bohr, q-beam angle = {np.degrees(np.arccos(qv[2]/q)):.2f} deg")
report(q)
print(f"   axis along beam: S pi* = {Sx(Cpi, qv)[0]:.4e}, dipole {q*q*Dpi2*sin2:.4e}")
print(f"   average dsigma/dOmega pi* = {4*k1/k0*Sav(Cpi, q)/q**4:.5f} bohr^2/sr")

# ---- q^3 term: model operator Fock + (B/2) L_x, q along y; present in CO, absent in Ne
B = 0.02; ny = np.array([0.0, 1.0, 0.0])
def zeeman(mol, mf, core):
    H = mf.get_hcore()+mf.get_veff()-0.5j*B*mol.intor('int1e_cg_irxp')[0]
    assert np.abs(H-H.conj().T).max() < 1e-9
    e, C = eigh(H, mol.intor('int1e_ovlp')); n = mol.nelectron//2
    ci, Cw = C[:, core], C[:, n:]; m = moments(mol, ny)
    c3 = -np.imag(np.conj(Cw.conj().T@m[0]@ci)*(Cw.conj().T@m[1]@ci))
    def odd(p):
        s = np.abs(amp(mol, Cw, ci, [p*ny, -p*ny]))**2
        return (s[0]-s[1])/(2*p**3)
    return c3, odd, e[n:]-e[core]
c3, odd, de = zeeman(mol, mf, 1); f = np.argmax(np.abs(c3)); num = rich(odd, 0.05)[f]
assert abs(c3[f]) > 1e-8 and abs(num/c3[f]-1) < 2e-3
oddne = np.abs(zeeman(*rhf('Ne 0 0 0', 'aug-cc-pvdz'), 0)[1](0.05)).max()
assert oddne < 1e-4*abs(c3[f])
print(f"CO, B = {B} a.u., orbital gap {de[f]:.3f} Ha: -Im(D*Q) = {c3[f]:.4e}, exact {num:.4e} bohr^3")
print(f"Ne, same B: largest odd part / q^3 = {oddne:.1e} bohr^3")
print("verified")
```

Running it gives:

```
H <2p|z|1s> = 0.74494 bohr; 2p line 10% below dipole at q = 0.1996 1/bohr
1s(Z=6),2s(Z'=5): overlap = 0.08903, S(q=0.001) = 0.007927
H k=0.2 1/bohr: w = 0.520 Ha, S_dip = 1.353306 bohr^2/Ha, c4/S_dip = 1.2574 bohr^2
   sigma = 0.202733 bohr^2 = 5.6771 Mb, S/(q^2 S_dip) at q=0.5: 1.0819
H k=1.0 1/bohr: w = 1.000 Ha, S_dip = 0.115453 bohr^2/Ha, c4/S_dip = 2.5000 bohr^2
   sigma = 0.033261 bohr^2 = 0.9314 Mb, S/(q^2 S_dip) at q=0.5: 1.6831
H k=3.0 1/bohr: w = 5.000 Ha, S_dip = 0.000184 bohr^2/Ha, c4/S_dip = 0.8200 bohr^2
   sigma = 0.000265 bohr^2 = 0.0074 Mb, S/(q^2 S_dip) at q=0.5: 1.2251
H q=0.5: int w S/q^2 = 0.500, int w S_dip = 0.500 (Ha bohr^2)
H q=0.5: int S/q^2 = 0.862, int S_dip = 1.001 (bohr^2)
CO R = 2.13 bohr, 92 basis functions, E(RHF) = -112.78157 Ha
C 1s: orbital energy = -11.3614 Ha, rms radius = 0.3122 bohr
pi*: w = 10.8191 Ha = 294.40 eV, T_xx = 0.017182 bohr^2
sigma: w = 11.1988 Ha = 304.73 eV, T_zz = 2.0435e-03 bohr^2
pi* pair: Tr T/3 = 0.011455 bohr^2, oscillator strength = 0.2479
q=0.02, theta= 0.00 deg: S/q^2 pi* 0.000000, sigma 2.0434e-03 bohr^2
q=0.02, theta=30.00 deg: S/q^2 pi* 0.004295, sigma 1.5326e-03 bohr^2
q=0.02, theta=54.74 deg: S/q^2 pi* 0.011454, sigma 6.8116e-04 bohr^2
q=0.02, theta=90.00 deg: S/q^2 pi* 0.017182, sigma 1.0996e-08 bohr^2
pi* theta=60: Q^2/4=2.2175e-06, -DO/3=-1.3512e-03, c4=-1.3490e-03, exact -1.3490e-03 bohr^4
pi* theta=90: Q^2/4=8.3206e-34, -DO/3=-1.8594e-03, c4=-1.8594e-03, exact -1.8594e-03 bohr^4
sigma theta=0: Q^2/4=4.3284e-05, -DO/3=-2.7848e-04, c4=-2.3520e-04, exact -2.3518e-04 bohr^4
sigma theta=90: Q^2/4=2.7494e-05, -DO/3=5.0717e-32, c4=2.7494e-05, exact 2.7493e-05 bohr^4
pi* theta=60, origin (0.7,-0.3,1.1) bohr: Q^2/4=1.3415e-02, -DO/3=-1.4764e-02 bohr^4
X-ray 10 keV: k0 = 2.6817, k1 = 2.6028 1/bohr
 angle 10 deg: q = 0.4672 1/bohr = 0.883 1/Angstrom
   q*rms = 0.146; pi* S/(q^2 S_dip): perp 0.9767, average 0.9773
   average S: pi* 2.4441e-03, sigma 1.4682e-04, sigma dipole 1.4871e-04
 angle 160 deg: q = 5.2042 1/bohr = 9.835 1/Angstrom
   q*rms = 1.625; pi* S/(q^2 S_dip): perp 0.1017, average 0.1026
   average S: pi* 3.1817e-02, sigma 5.2291e-03, sigma dipole 1.8449e-02
electron 2.5 keV, 2 deg: k0 = 13.5553, k1 = 12.7322, q = 0.9422 1/bohr
   q_par = 0.8309, q_perp = 0.4443 1/bohr, q-beam angle = 28.14 deg
   q*rms = 0.294; pi* S/(q^2 S_dip): perp 0.9097, average 0.9117
   average S: pi* 9.2720e-03, sigma 5.8050e-04, sigma dipole 6.0476e-04
   axis along beam: S pi* = 3.1126e-03, dipole 3.3925e-03
   average dsigma/dOmega pi* = 0.04420 bohr^2/sr
CO, B = 0.02 a.u., orbital gap 11.858 Ha: -Im(D*Q) = 1.9444e-04, exact 1.9444e-04 bohr^3
Ne, same B: largest odd part / q^3 = 3.2e-19 bohr^3
verified
```
